# Residual dipolar couplings, Saupe elements and the proton hexagon: test program

```python
# Result under test: residual dipolar couplings of a rigid oriented molecule,
#   D = -(K/r^3) n.S.n,   K = mu0 gamma^2 hbar / (8 pi^2),
# S = <(3 l l - 1)/2> (Saupe matrix), l = field direction in the molecule,
# n = unit vector of the proton pair, r = its length.
# The number of independent elements of S follows from the point group, whose
# improper operations count only if the medium has an improper operation that
# maps the field axis onto itself (being achiral is not enough), and
# a regular proton hexagon normal to a symmetry axis of order >= 3 has
#   D_ortho : D_meta : D_para = 1 : 1/(3 sqrt 3) : 1/8.
# Lengths are in angstrom, couplings and frequencies in Hz.
import numpy as np
from scipy import constants as const
from scipy.spatial.transform import Rotation

rng = np.random.default_rng(7)
gamma = const.physical_constants['proton gyromag. ratio'][0]
K = const.mu_0 * gamma**2 * const.hbar / (8 * np.pi**2) * 1e30

# ---------- quadrature over field directions in the molecular frame ----------
cos_t, w_t = np.polynomial.legendre.leggauss(24)
n_phi = 48
phi = 2 * np.pi * np.arange(n_phi) / n_phi
ct, ph = np.meshgrid(cos_t, phi, indexing='ij')
st = np.sqrt(1 - ct**2)
field = np.stack([st * np.cos(ph), st * np.sin(ph), ct], axis=-1).reshape(-1, 3)
area = np.repeat(w_t / (2 * n_phi), n_phi)


def random_density():
    """Positive orientational density without any symmetry."""
    A = 0.7 * rng.normal(size=(3, 3))
    b = 0.5 * rng.normal(size=3)
    c = 0.4 * rng.normal(size=3)
    return lambda v: np.exp(np.einsum('...a,ab,...b->...', v, A, v)
                            + v @ b + (v @ c)**3)


def weights(density, group):
    """Quadrature weights of the density averaged over a group."""
    p = sum(density(field @ g.T) for g in group) * area
    return p / p.sum()


def saupe(w):
    return 1.5 * np.einsum('p,pa,pb->ab', w, field, field) - 0.5 * np.eye(3)


# ---------- point groups generated as explicit matrices ----------
def rot(axis, order):
    u = np.array(axis, float)
    u /= np.linalg.norm(u)
    return Rotation.from_rotvec(u * 2 * np.pi / order).as_matrix()


def close_group(generators):
    elements = [np.eye(3)]
    for g in elements:  # the list grows while it is being read
        for h in generators:
            new = h @ g
            if np.abs(np.array(elements) - new).max(axis=(1, 2)).min() > 1e-6:
                elements.append(new)
                assert len(elements) <= 120
    return elements


Z, X, D111 = (0, 0, 1), (1, 0, 0), (1, 1, 1)
inv = -np.eye(3)
sh = np.diag([1., 1., -1.])
sv = np.diag([1., -1., 1.])
c2x = rot(X, 2)
c5 = rot((0, 1, (1 + np.sqrt(5)) / 2), 5)
generators = {
    'C1': [], 'Ci': [inv], 'C2': [rot(Z, 2)], 'Cs': [sh],
    'C2h': [rot(Z, 2), sh], 'D2': [rot(Z, 2), c2x],
    'C2v': [rot(Z, 2), sv], 'D2h': [rot(Z, 2), c2x, inv],
    'C3': [rot(Z, 3)], 'C3v': [rot(Z, 3), sv],
    'D3h': [rot(Z, 3), c2x, sh], 'S4': [sh @ rot(Z, 4)],
    'D2d': [sh @ rot(Z, 4), c2x], 'D4h': [rot(Z, 4), c2x, inv],
    'D6h': [rot(Z, 6), c2x, inv], 'Td': [sh @ rot(Z, 4), rot(D111, 3)],
    'Oh': [rot(Z, 4), rot(D111, 3), inv],
    'Ih': [rot(Z, 2), rot(D111, 3), c5, inv]}
groups = {name: close_group(g) for name, g in generators.items()}
samples = [random_density() for _ in range(8)]


def count_by_integration(group):
    matrices = [saupe(weights(f, group)).ravel() for f in samples]
    return int(np.sum(np.linalg.svd(np.array(matrices), compute_uv=False) > 1e-6))


def count_by_characters(group):
    total = 0.0
    for g in group:
        angle = np.arccos(np.clip((np.linalg.det(g) * np.trace(g) - 1) / 2, -1, 1))
        total += 1 + 2 * np.cos(angle) + 2 * np.cos(2 * angle)
    mean = total / len(group)
    assert abs(mean - round(mean)) < 1e-6
    return round(mean)


print('independent Saupe elements (group, order, full group, rotations only)')
for name, full in groups.items():
    proper = [g for g in full if np.linalg.det(g) > 0]
    n_full, n_proper = count_by_integration(full), count_by_integration(proper)
    assert n_full == count_by_characters(full), name
    assert n_proper == count_by_characters(proper), name
    print(f'  {name:4s} {len(full):4d} {n_full:3d} {n_proper:3d}')
for order in range(3, 9):
    cyclic = close_group([rot(Z, order)])
    assert count_by_integration(cyclic) == count_by_characters(cyclic) == 1

S_c2 = saupe(weights(samples[0], groups['C2']))
S_c2v = saupe(weights(samples[0], groups['C2v']))
assert max(abs(S_c2[0, 2]), abs(S_c2[1, 2])) < 1e-9 and abs(S_c2[0, 1]) > 1e-4
assert np.abs(S_c2v - np.diag(np.diag(S_c2v))).max() < 1e-9

# ---------- hexagon geometry ----------
side = 2.5
corner = np.arange(6) * np.pi / 3
xyz = side * np.stack([np.cos(corner), np.sin(corner), 0 * corner], axis=1)
pairs = [(i, j) for i in range(6) for j in range(i + 1, 6)]
kind = np.array([min(j - i, 6 - j + i) - 1 for i, j in pairs])
vec = np.array([xyz[j] - xyz[i] for i, j in pairs])
dist = np.linalg.norm(vec, axis=1)
unit = vec / dist[:, None]


def couplings(S):
    return -K / dist**3 * np.einsum('pa,ab,pb->p', unit, S, unit)


def class_means(D):
    return np.array([D[kind == k].mean() for k in range(3)])


# ---------- couplings from the complete two-spin Hamiltonian ----------
half = 0.5 * np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])


def spin_operators(n):
    return np.array([[np.kron(np.kron(np.eye(2**k), s), np.eye(2**(n - k - 1)))
                      for s in half] for k in range(n)])


I1, I2 = spin_operators(2)
larmor = 5e8
zeeman = -larmor * np.einsum('pa,aij->pij', field, I1 + I2)
dot12 = sum(I1[a] @ I2[a] for a in range(3))
instant = []
for n_vec, r in zip(unit, dist):
    along1 = np.einsum('a,aij->ij', n_vec, I1)
    along2 = np.einsum('a,aij->ij', n_vec, I2)
    energy = np.linalg.eigvalsh(zeeman + K / r**3 * (dot12 - 3 * along1 @ along2))
    # outer levels are +-larmor + D/2, so their sum is D
    instant.append(energy[:, 0] + energy[:, -1])
instant = np.array(instant)

ratio_exact = np.array([1, 1 / (3 * np.sqrt(3)), 1 / 8])
for name in ('C1', 'C3', 'D6h'):
    w = weights(samples[0], groups[name])
    S = saupe(w)
    direct = instant @ w
    assert np.abs(direct - couplings(S)).max() < 1e-2
    means = class_means(direct)
    assert np.allclose(means, K * S[2, 2] / (2 * side**3) * ratio_exact, atol=1e-2)
    spread = np.ptp(direct[kind == 0])
    if name == 'C1':
        assert spread > 1.0
    else:
        assert np.abs(S - S[2, 2] * np.diag([-.5, -.5, 1])).max() < 1e-9
        assert np.abs(direct - means[kind]).max() < 1e-2
    if name == 'D6h':
        print(f'test density, D6h: S_zz = {S[2, 2]:.5f}')
        print('  D from two-spin levels (o, m, p) =',
              ' '.join(f'{d:.2f}' for d in means), 'Hz')
for _ in range(5):
    S = rng.normal(size=(3, 3))
    S = S + S.T
    S -= np.trace(S) / 3 * np.eye(3)
    assert np.allclose(class_means(couplings(S)),
                       K * S[2, 2] / (2 * side**3) * ratio_exact)


# ---------- strongly coupled spectra ----------
def spectrum(n, pair_list, D, J):
    """Frequencies relative to the Larmor frequency, and intensities."""
    op = spin_operators(n)
    total = op.sum(axis=0)
    offset = 1e6
    H = offset * total[2]
    for (i, j), d, jj in zip(pair_list, D, J):
        zz = op[i, 2] @ op[j, 2]
        scalar = sum(op[i, a] @ op[j, a] for a in range(3))
        H = H + d * (3 * zz - scalar) + jj * scalar
    E, V = np.linalg.eigh(H)
    strength = np.abs(V.conj().T @ (total[0] + 1j * total[1]) @ V)**2
    return (E[:, None] - E[None, :] - offset).ravel(), strength.ravel()


def moment(spec, power):
    return np.sum(spec[1] * spec[0]**power) / spec[1].sum()


S_zz = -0.2
S_model = S_zz * np.diag([-.5, -.5, 1])
D_all = couplings(S_model)
D_o, D_m, D_p = class_means(D_all)
J_class = np.array([8., 2., 1.])
J_all = J_class[kind]

pair_spec = spectrum(2, [(0, 1)], [D_o], [J_class[0]])
pair_lines = pair_spec[0][pair_spec[1] > 1e-6]
pair_splitting = np.ptp(pair_lines)
assert np.allclose(np.abs(pair_lines), 1.5 * abs(D_o), atol=1e-6)

with_J = spectrum(6, pairs, D_all, J_all)
without_J = spectrum(6, pairs, D_all, 0 * J_all)
isotropic = spectrum(6, pairs, 0 * D_all, J_all)
M2 = moment(with_J, 2)
lattice_sum = 2 + 2 / 27 + 1 / 64
assert abs(moment(with_J, 1)) < 1e-6
assert np.isclose(M2, 9 / 4 * D_o**2 * lattice_sum, rtol=1e-8)
assert np.isclose(M2, moment(without_J, 2), rtol=1e-8)
assert moment(isotropic, 2) < 1e-9
M4_change = moment(with_J, 4) / moment(without_J, 4) - 1
assert abs(M4_change) > 1e-6
S_recovered = 2 * side**3 / K * np.sqrt(M2 / (9 / 4 * lattice_sum))
assert np.isclose(S_recovered, abs(S_zz), rtol=1e-8)

print(f'K = {K:.1f} Hz angstrom^3')
print(f'hexagon side a = {side:.2f} angstrom')
print('distances (o, m, p) =',
      ' '.join(f'{dist[kind == k][0]:.4f}' for k in range(3)), 'angstrom')
print(f'S_zz = {S_zz:.3f}, S_xx = S_yy = {S_model[0, 0]:.3f}')
print(f'K/a^3 = {K / side**3:.2f} Hz')
print(f'D_ortho = {D_o:.2f} Hz')
print(f'D_meta = {D_m:.2f} Hz')
print(f'D_para = {D_p:.2f} Hz')
print(f'D_meta/D_ortho = {D_m / D_o:.6f}')
print(f'D_para/D_ortho = {D_p / D_o:.6f}')
print(f'isolated ortho pair splitting = {pair_splitting:.2f} Hz')
print('J (o, m, p) =', ' '.join(f'{j:.1f}' for j in J_class), 'Hz')
print(f'sum of squared ratios at one proton = {lattice_sum:.6f}')
print(f'six-spin second moment M2 = {M2:.1f} Hz^2')
print(f'rms width sqrt(M2) = {np.sqrt(M2):.2f} Hz')
print(f'|S_zz| recovered from M2 and a = {S_recovered:.6f}')
print(f'relative change of fourth moment by J = {M4_change:.3e}')

# ---------- same hexagon in a molecule of lower symmetry ----------
biaxiality = 0.06
S_low = S_model + biaxiality / 2 * np.diag([1., -1., 0.])
D_low = couplings(S_low)
mean_low = class_means(D_low)
assert np.allclose(mean_low / mean_low[0], ratio_exact)
assert np.ptp(D_low[kind == 0]) > 1.0
print(f'lower symmetry: S_xx - S_yy = {biaxiality:.3f}')
for k, label in enumerate(('ortho', 'meta', 'para')):
    degrees = np.round(np.degrees(np.arctan2(unit[:, 1], unit[:, 0]))) % 180
    values = [D_low[(kind == k) & (degrees == d)][0]
              for d in sorted(set(degrees[kind == k]))]
    angles = '/'.join(f'{d:.0f}' for d in sorted(set(degrees[kind == k])))
    print(f'  {label} at {angles} deg:',
          ' '.join(f'{v:.2f}' for v in values), f'mean {mean_low[k]:.2f} Hz')
print('done: every assertion held')
```

Printed output:

```
independent Saupe elements (group, order, full group, rotations only)
  C1      1   5   5
  Ci      2   5   5
  C2      2   3   3
  Cs      2   3   5
  C2h     4   3   3
  D2      4   2   2
  C2v     4   2   3
  D2h     8   2   2
  C3      3   1   1
  C3v     6   1   1
  D3h    12   1   1
  S4      4   1   3
  D2d     8   1   2
  D4h    16   1   1
  D6h    24   1   1
  Td     24   0   0
  Oh     48   0   0
  Ih    120   0   0
test density, D6h: S_zz = -0.02910
  D from two-spin levels (o, m, p) = -111.85 -21.53 -13.98 Hz
K = 120120.2 Hz angstrom^3
hexagon side a = 2.50 angstrom
distances (o, m, p) = 2.5000 4.3301 5.0000 angstrom
S_zz = -0.200, S_xx = S_yy = 0.100
K/a^3 = 7687.69 Hz
D_ortho = -768.77 Hz
D_meta = -147.95 Hz
D_para = -96.10 Hz
D_meta/D_ortho = 0.192450
D_para/D_ortho = 0.125000
isolated ortho pair splitting = 2306.31 Hz
J (o, m, p) = 8.0 2.0 1.0 Hz
sum of squared ratios at one proton = 2.089699
six-spin second moment M2 = 2778804.7 Hz^2
rms width sqrt(M2) = 1666.97 Hz
|S_zz| recovered from M2 and a = 0.200000
relative change of fourth moment by J = 1.262e-05
lower symmetry: S_xx - S_yy = 0.060
  ortho at 0/60/120 deg: -999.40 -653.45 -653.45 mean -768.77 Hz
  meta at 30/90/150 deg: -170.14 -103.56 -170.14 mean -147.95 Hz
  para at 0/60/120 deg: -124.92 -81.68 -81.68 mean -96.10 Hz
done: every assertion held
```
